# Halving the Electron-Electron Scattering Rate in Ensemble Monte Carlo

An ensemble Monte Carlo code can conserve energy and momentum to rounding error in every electron-electron collision and still thermalize the gas twice too fast. This happens if each electron starts collisions at its full scattering rate and both partners receive new velocities. Every pair is then served twice, once from each side. No conservation check reveals the fault, since a correct collision performed too often conserves as well as one performed at the right rate. The error shows in relaxation times.

## Three electrons by hand

Let three electrons have the pair collision rates

\[
w_{12}=3,\qquad w_{13}=1,\qquad w_{23}=2\quad\text{per ps}.
\]

Each is the rate of one physical event that changes two electrons. The gas therefore has \(3+1+2=6\) events per ps. The scattering rate of an electron is the sum over its partners:

\[
\Gamma_1=3+1=4,\qquad \Gamma_2=3+2=5,\qquad \Gamma_3=1+2=3\quad\text{per ps}.
\]

These add up to 12, twice the number of events, because each event appears in two of the sums.

Now let electron \(i\) initiate collisions at rate \(\Gamma_i\) and choose partner \(j\) with probability \(w_{ij}/\Gamma_i\). Electron 1 starts collisions with electron 2 at rate \(4\times 3/4=3\) per ps, and electron 2 starts collisions with electron 1 at \(5\times3/5=3\) per ps. If both partners are updated each time, the pair collides 6 times per ps instead of 3. Initiation at \(\Gamma_i/2\) restores the 3. Electron 1 still collides at its full rate: it initiates 2 collisions per ps and is chosen as a partner in 2 more.

The other remedy is to keep the full rate and update the initiator alone. One collision shows what this costs. In arbitrary velocity units let

\[
\mathbf v_1=(0,0,2),\quad \mathbf v_2=(0,0,0),\quad
\mathbf u=\mathbf v_1-\mathbf v_2=(0,0,2).
\]

An elastic collision of equal masses keeps the sum of the velocities and rotates \(\mathbf u\). Take \(\mathbf u'=(2,0,0)\). Then \(\boldsymbol\delta=(\mathbf u'-\mathbf u)/2=(1,0,-1)\), and

\[
\mathbf v_1'=\mathbf v_1+\boldsymbol\delta=(1,0,1),\qquad
\mathbf v_2'=\mathbf v_2-\boldsymbol\delta=(-1,0,1).
\]

The sum of the squared speeds is 4 before and \(2+2=4\) after. If electron 1 alone is updated, the sum becomes \(2+0=2\); if electron 2 alone is updated, it becomes \(4+2=6\). The mean of the two is 4, so energy is right on average and wrong in each event.

The sum of \(v_z^2\), which measures anisotropy, starts at 4. The full collision changes it by \(-2\). The single updates change it by \(-3\) and \(+1\), again \(-2\) together. Two single updates, one from each side, thus have the mean effect of one complete collision.

## The general counting rule

Let \(N\) simulated electrons represent a homogeneous gas of density \(n=N/V\). A pair with relative speed \(u\) and total cross-section \(\sigma(u)\) collides at rate \(w_{ij}=u\sigma(u)/V\). Let electron \(i\) initiate collisions with \(j\) at rate \(s\,w_{ij}\). The ordered choices \((i,j)\) and \((j,i)\) act on the same pair, so with both partners updated

\[
\text{pair rate}=s\,w_{ij}+s\,w_{ji}=2s\,w_{ij}
\quad\Longrightarrow\quad s=\tfrac12 .
\]

For single updates, consider any sum \(\Phi=\sum_i\varphi(\mathbf v_i)\). From a given state, single updates at \(s=1\) change it at the mean rate

\[
\sum_{i\ne j}w_{ij}\langle\varphi(\mathbf v_i')-\varphi(\mathbf v_i)\rangle
=\sum_{i<j}w_{ij}\langle\varphi(\mathbf v_i')+\varphi(\mathbf v_j')-\varphi(\mathbf v_i)-\varphi(\mathbf v_j)\rangle ,
\]

where the two orders of each pair have been collected. The right side is the rate for complete collisions. If \(\varphi\) is the kinetic energy, it vanishes. The total energy then makes a random walk without drift, whose variance is the expected sum of the squared energy jumps.

The half belongs to the way pairs are listed, and two other listings do not need it.

- If the ensemble is divided at random into \(N/2\) disjoint pairs in each time step \(\Delta t\), a given pair is formed with probability \(1/(N-1)\). A collision probability \(nu\sigma\Delta t\), without a half, gives \(u\sigma\Delta t/V\) for large \(N\), as required. This needs \(nu\sigma\Delta t\ll1\).
- If electrons collide with holes and the electrons alone initiate, each pair has one initiator, and the full rate is correct with both partners updated.

## Cross-section and sampling

The band is parabolic and isotropic with mass \(m\), and the interaction is statically screened:

\[
U(r)=\frac{e^2}{4\pi\varepsilon r}e^{-\beta r},\qquad
\beta^2=\frac{ne^2}{\varepsilon k_BT}.
\]

Here \(T\) is the mean temperature, and \(\beta\) is held fixed during relaxation. Relative motion has the reduced mass \(m/2\) and wave number \(\kappa=mu/(2\hbar)\). The Fourier transform of \(U\) is \(e^2/[\varepsilon(q^2+\beta^2)]\). The first Born approximation multiplies it by \((m/2)/(2\pi\hbar^2)\), up to a sign, to give the amplitude:

\[
\frac{d\sigma}{d\Omega}=\frac{a^2}{(q^2+\beta^2)^2},\qquad
a=\frac{me^2}{4\pi\varepsilon\hbar^2},\qquad
q^2=2\kappa^2(1-\cos\theta).
\]

Exchange is left out. With \(t=q^2\), the solid angle is \(d\Omega=2\pi\sin\theta\,d\theta=\pi\,dt/\kappa^2\), so

\[
\sigma=\frac{\pi a^2}{\kappa^2}\int_0^{4\kappa^2}\frac{dt}{(t+\beta^2)^2}
=\frac{4\pi a^2}{\beta^2(\beta^2+4\kappa^2)} .
\]

The part of this integral up to \(t\), divided by the whole, is a uniform random number \(r\):

\[
r=\frac{t(\beta^2+4\kappa^2)}{4\kappa^2(t+\beta^2)}
\;\Rightarrow\;
t=\frac{4\kappa^2\beta^2r}{\beta^2+4\kappa^2(1-r)},\quad
\cos\theta=1-\frac{2r\beta^2}{\beta^2+4\kappa^2(1-r)} .
\]

The rate depends on the partner, which is not known when a free flight is drawn. A constant upper bound solves this. With \(x=2\kappa/\beta\),

\[
u\sigma=\frac{4\pi a^2\hbar}{m\beta^3}\,\frac{x}{1+x^2}\le
G=\frac{2\pi a^2\hbar}{m\beta^3},
\]

because \(x/(1+x^2)\) has its maximum \(1/2\) at \(x=1\). The algorithm is then as follows.

1. Give each electron trial collisions at the constant rate \(nG/2\).
2. At a trial, choose a partner uniformly from the other electrons and take both velocities at the same time.
3. Accept with probability \(u\sigma(u)/G\). Otherwise change nothing.
4. Draw \(\theta\) from the formula above and a uniform azimuth, and form \(\mathbf u'\) with \(|\mathbf u'|=|\mathbf u|\).
5. Add \((\mathbf u'-\mathbf u)/2\) to the initiator and subtract it from the partner.

Trials at a constant rate have no memory, so the partner's next trial time need not be redrawn. If \(\beta\) is updated during a run, \(G\) must follow it.

## The relaxation rate

A test of the counting needs a rate obtained without simulation. Define \(k_BT_z=m\langle v_z^2\rangle\) and \(k_BT_p=m\langle v_x^2+v_y^2\rangle/2\), for a gas without drift, and let \(D=T_z-T_p\).

For one pair with mean velocity \(\mathbf W\),

\[
v_{1z}^2+v_{2z}^2=2W_z^2+\tfrac12u_z^2 .
\]

A collision leaves \(W_z\) unchanged. After rotation by \(\theta\), the average over azimuth is

\[
\langle u_z'^2\rangle=u_z^2\cos^2\theta+\tfrac12(u^2-u_z^2)\sin^2\theta
=u_z^2-\tfrac12\sin^2\theta\,(3u_z^2-u^2).
\]

The pair sum therefore changes by \(-\frac14\sin^2\theta(3u_z^2-u^2)\). There are \(N^2/2\) pairs for large \(N\). Division by \(N\) gives, for uncorrelated partners,

\[
\frac{d\langle v_z^2\rangle}{dt}=-\frac n8\langle u\sigma_v(3u_z^2-u^2)\rangle,
\qquad \sigma_v=\int\sin^2\theta\,d\sigma .
\]

Since \(\langle v^2\rangle\) is conserved and \(D=(m/k_B)(\frac32\langle v_z^2\rangle-\frac12\langle v^2\rangle)\),

\[
\frac{dD}{dt}=-\frac{3mn}{16k_B}\langle u\sigma_v(3u_z^2-u^2)\rangle .
\]

To find \(\sigma_v\), put \(p=1-\cos\theta\) and \(y=\beta^2/(2\kappa^2)\). Then \(q^2+\beta^2=2\kappa^2(p+y)\) and \(\sin^2\theta=p(2-p)\). With \(h=p+y\), the numerator is \(p(2-p)=-h^2+2(1+y)h-y(2+y)\), so

\[
\sigma_v=\frac{\pi a^2}{2\kappa^4}\int_y^{2+y}\!\left[-1+\frac{2(1+y)}h-\frac{y(2+y)}{h^2}\right]dh
=\frac{\pi a^2}{\kappa^4}\left[(1+y)\ln\!\left(1+\frac2y\right)-2\right].
\]

The first and last terms of the integrand each contribute \(-2\).

Now let the gas be bi-Maxwellian, with \(T_z=T+2D/3\) and \(T_p=T-D/3\). The components of \(\mathbf u\) are Gaussian with variances \(2k_BT_z/m\) and \(2k_BT_p/m\). To first order in \(D\) the normalization is unchanged, and expansion of the exponent multiplies the isotropic distribution by

\[
1+\frac{mD}{12k_BT^2}(3u_z^2-u^2).
\]

The angular average of \((3\cos^2\alpha-1)^2\), with \(\cos\alpha=u_z/u\), is \(9/5-2+1=4/5\). Hence \(dD/dt=-\nu D\) initially, with

\[
\nu=\frac{3mn}{16k_B}\,\frac{m}{12k_BT^2}\,\frac45\langle u^5\sigma_v\rangle
=\frac{nm^2}{80(k_BT)^2}\langle u^5\sigma_v\rangle .
\]

In terms of \(z=mu^2/(4k_BT)\), the Maxwell average is \((2/\sqrt\pi)\int_0^\infty\sqrt z\,e^{-z}(\cdots)dz\), and \(u^5=(4k_BT/m)^{5/2}z^{5/2}\). This gives

\[
\nu=\frac45n\sqrt{\frac{k_BT}{\pi m}}\int_0^\infty z^3e^{-z}\sigma_v\,dz .
\]

It is the rate that sets the viscosity in the first Chapman-Enskog approximation.

Two limits help to read it. For isotropic scattering with constant \(\sigma\), \(\sigma_v=2\sigma/3\) and the integral is \(4\sigma\). Since the mean relative speed is \(4\sqrt{k_BT/(\pi m)}\), \(\nu=0.8\,\Gamma\): about one collision per electron suffices.

For weak screening, \(y\to0\), the bracket in \(\sigma_v\) tends to \(2[\ln(2\kappa/\beta)-1]\), with \(\kappa^2=mk_BTz/\hbar^2\). Using \(\int_0^\infty ze^{-z}dz=1\), \(\int_0^\infty ze^{-z}\ln z\,dz=1-\gamma\) with Euler's constant \(\gamma\), and \(a\hbar^2/m=e^2/(4\pi\varepsilon)\),

\[
\nu\to\frac{8\sqrt\pi}{5}\,\frac{n\,(e^2/4\pi\varepsilon)^2\Lambda}{\sqrt m\,(k_BT)^{3/2}},\qquad
\Lambda=\ln\frac{2\sqrt{mk_BT}}{\hbar\beta}-\frac{1+\gamma}2 .
\]

This is the known Landau rate of temperature isotropization, with its Coulomb logarithm fixed by the screened Born cross-section.

## A gas with the parameters of GaAs

Take the rough GaAs values \(m=0.067\,m_0\) and static relative permittivity 12.9, with \(n=10^{17}\ \mathrm{cm^{-3}}\) and \(T=300\) K. The start is \(T_z=600\) K and \(T_p=150\) K, so \(D_0=450\) K. The formulas give \(1/\beta=13.58\) nm and \(a=0.0981\ \mathrm{nm^{-1}}\). With \(\hbar/m=1728\ \mathrm{nm^2/ps}\) and \(n=10^{-4}\ \mathrm{nm^{-3}}\),

\[
nG=2\pi(10^{-4})(0.0981)^2(1728)(13.58)^3\ \mathrm{ps^{-1}}\approx26\ \mathrm{ps^{-1}} .
\]

Quadrature over the initial distribution gives a mean \(\Gamma\) of 12.9 per ps, so about half of the trials are accepted. In equilibrium \(\Gamma=12.3\) per ps, while the integral for \(\nu\) gives 1.09 per ps, or a relaxation time of 915 fs. The ratio \(\Gamma/\nu\) is 11, against 1.25 for isotropic scattering with constant \(\sigma\). Two properties of the screened Coulomb cross-section raise it. About half of the collisions in equilibrium deflect by less than 30°, and these count fully in \(\sigma\) but weakly in \(\sigma_v\). The cross-section also falls with speed, which lowers \(\nu\) more than \(\Gamma\), because \(\sigma_v\) enters \(\nu\) with the weight \(z^3e^{-z}\) while \(\sigma\) enters \(\Gamma\) with the weight \(ze^{-z}\).

The Landau formula gives 0.86 per ps, 22% below the integral. Its logarithm is 0.62 here, so the condition of weak screening fails.

The counting was tested with eight ensembles of 100,000 electrons per scheme, each followed for 80 fs. The mean slope of \(D\) was divided by the quadrature slope of a bi-Maxwellian whose anisotropy is the average of the initial and final \(D\). Errors are standard errors over the eight ensembles.

| Updated, initiation rate | Slope / theory | Relative energy change (rms) |
|---|---|---|
| both, \(\Gamma/2\) | 1.009 ± 0.008 | \(7\times10^{-17}\) |
| both, \(\Gamma\) | 1.971 ± 0.008 | \(1\times10^{-16}\) |
| initiator, \(\Gamma\) | 1.001 ± 0.015 | \(1.3\times10^{-3}\) |

The first two schemes conserve equally well, but their slopes differ by a factor close to two. So do the collision counts: each electron is updated 12.9 times per ps in the first scheme and 25.6 times in the second, against \(\Gamma=12.9\) per ps. The value 1.971 lies more than three standard errors below 2. The reference slope assumes a bi-Maxwellian gas throughout the window, and collisions do not preserve that form. At the doubled rate this change of shape lowers the expected ratio to about 1.98 to 1.99. The remaining gap, up to about two standard errors, is statistical.

In the third scheme the total momentum also wanders, by \(2.5\times10^{-3}\) of \(N\sqrt{mk_BT}\). Its squared energy change, divided by the sum of squared jumps, averages 1.62 over the eight ensembles. The expected value is 1, and for Gaussian changes the scatter of such an average is \(\sqrt{2/8}=0.5\), so the two are compatible. The relative energy error grows as \(\sqrt{t/N}\) while the jump statistics stay the same. Larger ensembles reduce it but do not remove it.

Longer runs with 40,000 electrons, both partners updated, gave these values of \(D/D_0\). The last column integrates the equation for \(dD/dt\) on the assumption that the gas stays bi-Maxwellian.

| Time (ps) | \(\Gamma/2\) | \(\Gamma\) | Bi-Maxwellian |
|---|---|---|---|
| 0.5 | 0.602 | 0.364 | 0.593 |
| 1 | 0.367 | 0.141 | 0.351 |
| 2 | 0.149 | 0.038 | 0.121 |
| 4 | 0.036 | not run | 0.014 |

Doubling every transition rate is the same as running the clock twice as fast. The faulty values at 0.5, 1 and 2 ps should therefore match the correct ones at 1, 2 and 4 ps. They do so within 0.01, comparable with the sampling noise: in equilibrium \(D\) scatters by \(\sqrt{3/N}\,T=2.6\) K, or 0.006 of \(D_0\).

The correct simulation falls to \(1/e\) after about 1.0 ps, then decays more slowly than the bi-Maxwellian estimate. The difference at 2 ps is well above the sampling noise, so the gas does not keep the bi-Maxwellian form. By 6 ps, \(\langle v^4\rangle/\langle v^2\rangle^2\) has fallen from 2.00 to 1.68, close to the Maxwellian 5/3.

## What real GaAs adds

The time near 1 ps belongs to the model. Several omissions move it by more than the statistical errors above.

- **Exchange.** For equal spins the cross-section over the full sphere is \(\frac12|f(\theta)-f(\pi-\theta)|^2\), where \(f\) is the amplitude. With half of the partners in each spin state, \(\nu\) falls by 23%, to 0.84 per ps.
- **Born approximation.** Numerically computed phase shifts for the same potential, without exchange, lower \(\nu\) by 12 to 13%; the ratio to the Born value moves between 0.878 and 0.875 with the numerical method. Phase shifts and exchange together lower \(\nu\) by about 31%, close to but not equal to the product of the two corrections.
- **Pauli blocking.** In equilibrium the Maxwellian occupancy is 0.23 at the band edge and 0.08 on average over the electrons. Blocked final states therefore matter at the ten-percent level, and more at higher density.
- **Band shape and screening.** Nonparabolicity changes the mass by about 5% at the mean thermal energy. The plasmon energy is 13 meV against \(k_BT=26\) meV, so static screening is itself an approximation.

A real sample also differs in that its electron gas is not isolated. For a phonon energy of 36 meV and a high-frequency permittivity of 10.9, both rough, the golden rule with unscreened polar coupling gives 2.3 absorptions and 2.3 emissions per ps for an average thermal electron. These are event rates, not relaxation rates. With the same unscreened coupling, phonons alone would make a small anisotropy \(D\) decay at about 5 per ps, several times faster than electron-electron collisions do. A simulation of GaAs at 300 K must therefore include phonons, and the relaxation times above describe the electron-electron part alone. The donors or holes that neutralize the electrons scatter them too, and were not sized here. None of this alters the factor of one half, which follows from the counting of pairs and not from the cross-section.
